\section*{The Cahill minimum thermal conductivity of silica glass}

\section*{The question}

In a glass, a vibration may lose its direction within about one wavelength. The Cahill--Watson--Pohl model turns this idea into a thermal conductivity, called the minimum thermal conductivity. It assumes the following.

\begin{itemize}
\item There are one longitudinal branch, with sound speed $v_L$, and two transverse branches, each with speed $v_T$. All are isotropic and linear, $\omega=vk$.
\item With $n$ atoms per volume, each branch holds $n$ modes per volume, filled from $k=0$ up to a cutoff $k_D$.
\item A vibration flies freely for a random time, distributed exponentially with mean $\tau$ equal to half its period, $\tau=\pi/\omega$. It then gives its energy to the surroundings, which send it on in a random direction.
\end{itemize}

For silica glass take $n=6.60\times10^{28}\ \mathrm{m^{-3}}$, $v_L=5970$ m/s and $v_T=3760$ m/s. Hold these fixed at all temperatures.

\section*{Part (a): one mode}

\textbf{Question.} A mode has heat capacity $C$ per volume. Find its contribution to the thermal conductivity, averaged over directions, in terms of $C$, $v$ and the mean free path $l=v\tau$. Express $l$ through the wavelength.

\textbf{Answer.} Let the temperature vary slowly along $x$, with gradient $T'$. Energy that crosses the plane $x=0$ with velocity component $v_x$ was last sent out a time $s$ earlier, at $x=-v_xs$. It carries the energy density belonging to the temperature there. For exponentially distributed flight times, the time since the last redirection is also exponentially distributed with mean $\tau$, because such a flight has no memory of its age.

Measure the energy density from its value at $x=0$. To first order in the gradient it is $C\,T'(-v_xs)$ at the point of departure. The heat flux is therefore
\begin{equation}
J=\langle v_x\,C\,T'(-v_xs)\rangle=-C\,\langle v_x^2\rangle\langle s\rangle\,T'
=-\frac{C v^2\tau}{3}\,T'.
\end{equation}
The average factorizes because $s$ is independent of direction, and isotropy gives $\langle v_x^2\rangle=v^2/3$. Comparison with $J=-\kappa T'$ gives
\begin{equation}
\kappa_{\rm mode}=\frac13Cv^2\tau=\frac13Cvl .
\label{mode}
\end{equation}
The mean free path is
\begin{equation}
l=v\tau=\frac{\pi v}{\omega}=\frac{\pi}{k}=\frac{\lambda}{2}.
\end{equation}

Equation (\ref{mode}) says that energy diffuses with diffusivity $D=v^2\tau/3$. A simulated random walk of 20000 walkers, each followed for $200\tau$, gave $D/(v^2\tau)=0.3276$, which is 1.7\,\% below $1/3$. The expected statistical error is about 1\,\%, and the finite duration lowers the result by a further 0.5\,\%, so the two agree.

\section*{Part (b): cutoff and free paths}

\textbf{Question.} Find $k_D$, the shortest free path $l_{\min}$ and the free path averaged over all modes of a branch. Evaluate them for silica and compare with the atomic spacing $n^{-1/3}$.

\textbf{Answer.} In a periodic cube of volume $V$, the components of $\mathbf k$ are integer multiples of $2\pi/V^{1/3}$. Each allowed wavevector thus occupies a volume $(2\pi)^3/V$ in $k$-space. A branch must hold $nV$ of them inside a sphere of radius $k_D$:
\begin{equation}
nV=\frac{V}{(2\pi)^3}\,\frac{4\pi k_D^3}{3}=\frac{Vk_D^3}{6\pi^2}
\quad\Rightarrow\quad k_D=(6\pi^2n)^{1/3}.
\label{kd}
\end{equation}
The free path $\pi/k$ is shortest at the cutoff:
\begin{equation}
l_{\min}=\frac{\pi}{k_D}=\left(\frac{\pi^3}{6\pi^2n}\right)^{1/3}
=\left(\frac{\pi}{6}\right)^{1/3}n^{-1/3}.
\label{lmin}
\end{equation}
For the average, each shell of the sphere is weighted by its volume $4\pi k^2\,dk$:
\begin{equation}
\langle l\rangle=\pi\,\frac{\int_0^{k_D}k^{-1}\,k^2\,dk}{\int_0^{k_D}k^2\,dk}
=\pi\,\frac{k_D^2/2}{k_D^3/3}=\frac{3\pi}{2k_D}=\frac32\,l_{\min}.
\label{lmean}
\end{equation}

For silica $k_D=15.75\ \mathrm{nm^{-1}}$ and $n^{-1/3}=0.247$ nm. Hence
\begin{equation}
l_{\min}=0.8060\times0.2474\ \mathrm{nm}=0.199\ \mathrm{nm},\qquad
\langle l\rangle=0.299\ \mathrm{nm}.
\end{equation}
The average path is little more than one atomic spacing, and the shortest is less than one. A wave that is redirected after half a wavelength is hardly a travelling wave. The free path is here a way of estimating how fast energy passes between neighbouring regions, and its numerical factor is a convention of the model.

The smooth integrals can be compared with a direct count. In a periodic cube of 100000 atoms, 100137 wavevectors lie inside the sphere, and their mean free path, with $k=0$ left out, is 0.2989 nm. The differences from the formulas, 0.14\,\% and 0.1\,\%, come from replacing a finite lattice of points by a continuum.

\section*{Part (c): the high-temperature limit}

\textbf{Question.} At high temperature every mode has the classical heat capacity $k_B$. Derive the conductivity $\kappa_\infty$ in this limit and show that for silica it is about 1.2 W/(m\,K).

\textbf{Answer.} All $n$ modes per volume of branch $i$ now have the same heat capacity and the same speed $v_i$. Only the free path varies, so summing (\ref{mode}) over the branch replaces $l$ by its average:
\begin{equation}
\kappa_{i,\infty}=\frac13\,nk_Bv_i\langle l\rangle
=\frac13\cdot\frac32\,nk_Bv_il_{\min}=\frac12\,nk_Bv_il_{\min}.
\end{equation}
With (\ref{lmin}), the powers of the density combine as $n\cdot n^{-1/3}=n^{2/3}$. The sum over the three branches is
\begin{equation}
\boxed{\kappa_\infty=\frac12\left(\frac{\pi}{6}\right)^{1/3}k_B\,n^{2/3}\,(v_L+2v_T)}.
\label{main}
\end{equation}
For silica, $v_L+2v_T=5970+2\times3760=13490$ m/s and $n^{2/3}=1.6332\times10^{19}\ \mathrm{m^{-2}}$. Therefore
\begin{align}
\kappa_\infty&=\tfrac12(0.8060)(1.380649\times10^{-23})(1.6332\times10^{19})(13490)\ \mathrm{W/(m\,K)}\nonumber\\
&=1.23\ \mathrm{W/(m\,K)}\approx1.2\ \mathrm{W/(m\,K)}.
\end{align}
The units are $(\mathrm{J/K})\,\mathrm{m^{-2}}\,(\mathrm{m/s})=\mathrm{W/(m\,K)}$, as required.

The longitudinal branch supplies 0.54 W/(m\,K) and each transverse branch 0.34 W/(m\,K). A single transverse branch is slower and carries less, but the pair together carries 56\,\% of the heat.

Within a branch, the number of modes in a shell grows as $k^2$ and the free path falls as $1/k$, so the heat carried per interval of $k$ grows as $k$. The modes below $k_D/2$ are one eighth of all modes but carry one quarter of the heat. Most of the heat is carried by short waves, for which the linear branch is least secure.

Planck's constant is absent from (\ref{main}), as it should be in a classical limit. Temperature is absent too, because neither the heat capacity nor the free path depends on it.

\section*{Part (d): how high is high temperature?}

\textbf{Question.} Find the factor $r_i(T)$ by which quantum statistics reduces the contribution of branch $i$. Bound the reduction at high temperature, find the low-temperature law, and decide whether silica can reach the limit of part (c) as a solid. Its softening temperature is roughly 1900 K.

\textbf{Answer.} The thermal energy of a mode is $\hbar\omega/(e^x-1)$ with $x=\hbar\omega/(k_BT)$; the zero-point energy does not depend on $T$. Since $dx/dT=-x/T$, differentiation gives the heat capacity $k_Bc(x)$ with
\begin{equation}
c(x)=\frac{x^2e^x}{(e^x-1)^2}=\frac{x^2}{(e^{x/2}-e^{-x/2})^2}
=\left[\frac{x/2}{\sinh(x/2)}\right]^2 .
\end{equation}
Summing (\ref{mode}) over the modes of one branch, with density $4\pi k^2dk/(2\pi)^3$ and $l=\pi/k$, gives
\begin{equation}
\kappa_i=\int_0^{k_D}\frac{k^2\,dk}{2\pi^2}\,\frac{k_Bc\,v_i}{3}\,\frac{\pi}{k}
=\frac{k_Bv_i}{6\pi}\int_0^{k_D}k\,c\,dk .
\label{branch}
\end{equation}
For $c=1$ this is $\kappa_{i,\infty}=k_Bv_ik_D^2/(12\pi)$, which equals the result of part (c) because $n=k_D^3/(6\pi^2)$. Define the cutoff temperature $\Theta_i=\hbar v_ik_D/k_B$. Then $k/k_D=xT/\Theta_i$, and the ratio is
\begin{equation}
r_i=\frac{\kappa_i}{\kappa_{i,\infty}}=2\left(\frac{T}{\Theta_i}\right)^2\int_0^{\Theta_i/T}x\,c(x)\,dx .
\label{ratio}
\end{equation}

\textit{High temperature.} Put $y=x/2$ and use $\sinh^2y=(\cosh2y-1)/2$:
\begin{equation}
S\equiv\frac{\sinh^2y}{y^2}=\sum_{m=0}^{\infty}a_my^{2m},\qquad a_m=\frac{2^{2m+1}}{(2m+2)!},\qquad a_0=1 .
\end{equation}
All $a_m$ are positive, so $S\ge1$ and $c=1/S\le1$. Successive coefficients have the ratio $4/[(2m+2)(2m+1)]$, which is $1/3$ for $m=1$ and smaller afterwards. Hence
\begin{equation}
\left(1-\frac{y^2}{3}\right)S=1+\sum_{m\ge1}\left(a_m-\frac{a_{m-1}}{3}\right)y^{2m}\le1 .
\end{equation}
Division by $S$ gives $c\ge1-y^2/3=1-x^2/12$. Inserting both bounds in (\ref{ratio}), with $\int_0^X(x-x^3/12)\,dx=X^2/2-X^4/48$ and $X=\Theta_i/T$, gives
\begin{equation}
1-\frac{\Theta_i^2}{24T^2}\le r_i\le1 .
\end{equation}
The limit is therefore approached from below. In silica $\Theta_L=718$ K and $\Theta_T=452$ K. Weighting each branch by its share of $\kappa_\infty$, which is proportional to its speed, bounds the total reduction relative to $\kappa_\infty$:
\begin{align}
1-\frac{\kappa}{\kappa_\infty}&\le\frac{v_L\Theta_L^2+2v_T\Theta_T^2}{24T^2(v_L+2v_T)}\nonumber\\
&=\frac{5970(718)^2+7520(452)^2}{24(13490)}\,\frac{\mathrm{K^2}}{T^2}
=\frac{1.43\times10^4\ \mathrm{K^2}}{T^2}.
\end{align}
This guarantees a reduction of at most 1.5\,\% at 1000 K and at most 16\,\% at 300 K. Evaluating the integral (\ref{ratio}) gives
\begin{equation}
\kappa(1000\ \mathrm K)=1.21\ \mathrm{W/(m\,K)},\qquad
\kappa(300\ \mathrm K)=1.06\ \mathrm{W/(m\,K)},
\end{equation}
which are 0.986 and 0.862 of the limit. The model comes within 1\,\% of its limit above about 1200 K, well below softening. Within the model, then, solid silica can reach the limit to within 1\,\%, though never exactly. The factor 24 in the bound explains why the reduction is already modest at 300 K, although that temperature lies below both cutoff temperatures.

\textit{Low temperature.} For $T\ll\Theta_i$ the upper limit of the integral may be replaced by infinity. Because $e^x/(e^x-1)^2=-\frac{d}{dx}(e^x-1)^{-1}$, integration by parts, with vanishing boundary terms, gives
\begin{equation}
\int_0^\infty xc\,dx=3\int_0^\infty\frac{x^2\,dx}{e^x-1}
=3\sum_{m=1}^\infty\int_0^\infty x^2e^{-mx}dx=6\sum_{m=1}^{\infty}\frac1{m^3}\equiv6\zeta(3).
\end{equation}
Thus $r_i\simeq12\zeta(3)(T/\Theta_i)^2$, and multiplication by $k_Bv_ik_D^2/(12\pi)$ yields
\begin{equation}
\kappa_i\simeq\frac{\zeta(3)\,k_B^3T^2}{\pi\hbar^2v_i}.
\end{equation}
The density has dropped out, since modes near the cutoff are frozen. The slower branches now carry more, because they have more modes at thermally accessible frequencies. This law should not be used as an estimate for a real glass at low temperature: the long waves that remain active there travel much farther than half a wavelength.

\section*{Part (e): how firm is the number?}

\textbf{Question.} Find how $\kappa_\infty$ changes, one change at a time, if (i) the branches bend as $\omega=(2vk_D/\pi)\sin(\pi k/2k_D)$ with $l=\lambda/2$ kept; (ii) SiO$_2$ units are counted instead of atoms; (iii) the free path is taken as $\lambda$ or as $1/k$. Is the minimum a strict lower bound?

\textbf{Answer.} (i) Energy travels at the group velocity $v_g=d\omega/dk=v\cos(\pi k/2k_D)$. This equals $v$ for long waves and vanishes at the cutoff. Equation (\ref{mode}) becomes $Cv_gl/3$, so in the classical limit $v$ moves inside the integral (\ref{branch}). With $q=k/k_D$, the ratio to the linear result is
\begin{align}
\frac{\int_0^{k_D}k\,v_g\,dk}{v k_D^2/2}
&=2\int_0^1q\cos\frac{\pi q}{2}\,dq
=2\left[\frac{2q}{\pi}\sin\frac{\pi q}{2}+\frac{4}{\pi^2}\cos\frac{\pi q}{2}\right]_0^1\nonumber\\
&=2\left(\frac2\pi-\frac4{\pi^2}\right)=0.463 .
\end{align}
The conductivity falls to 0.57 W/(m\,K). The loss is large because bending slows the short waves, which carry most of the heat in the linear model. On a bent branch, $l=\lambda/2$ and $\tau=\pi/\omega$ are no longer the same assumption: keeping $l$ makes the lifetime $l/v_g$, which grows without bound at the cutoff. Keeping $\tau=\pi/\omega$ instead, so that each mode contributes $Cv_g^2\tau/3$, gives the ratio $\pi\int_0^1q^2\cos^2(\pi q/2)/\sin(\pi q/2)\,dq=0.329$ and a conductivity of 0.40 W/(m\,K).

(ii) There are three atoms per SiO$_2$ unit, so $n$ is divided by 3. At fixed sound speeds $\kappa_\infty\propto n^{2/3}$, which gives a factor $3^{-2/3}=0.481$ and a conductivity of 0.59 W/(m\,K). This choice would leave out the motions of atoms within a unit.

(iii) The conductivity is proportional to the free path. Taking $l=\lambda$ doubles it to 2.45 W/(m\,K); taking $l=1/k$ instead of $\pi/k$ divides it by $\pi$ and gives 0.39 W/(m\,K).

The minimum is not a strict lower bound. Change (i) alone keeps the free path and the number of modes, yet gives less than half the value. The arithmetic of part (c) is sharp, but the model behind it is uncertain by a factor of two or more.

\section*{Part (f): real silica and radiation}

\textbf{Question.} Estimate the heat carried by thermal radiation inside the glass, for refractive index $\eta=1.45$ and an assumed photon free path $l_{\rm ph}=1.0$ mm at all frequencies. Then compare the model with real silica, whose measured conductivity near 300 K is roughly 1.4 W/(m\,K) and whose stiff Si--O vibrations lie roughly at 130 meV.

\textbf{Answer.} Photons in the glass move at $u=c_0/\eta$, where $c_0$ is the speed of light in vacuum, and have two polarizations. Their heat capacity per volume is
\begin{equation}
C_{\rm ph}=2\int_0^\infty\frac{k^2dk}{2\pi^2}\,k_Bc(x)
=\frac{k_B}{\pi^2}\left(\frac{k_BT}{\hbar u}\right)^3\int_0^\infty x^2c(x)\,dx .
\end{equation}
Integration by parts, as in part (d), turns the last integral into $4\int_0^\infty x^3dx/(e^x-1)=4\pi^4/15$. With the Stefan--Boltzmann constant $\sigma=\pi^2k_B^4/(60\hbar^3c_0^2)$, this becomes $C_{\rm ph}=16\eta^3\sigma T^3/c_0$. Equation (\ref{mode}) then gives
\begin{equation}
\kappa_{\rm rad}=\frac13C_{\rm ph}\,u\,l_{\rm ph}=\frac{16}{3}\,\eta^2\sigma T^3l_{\rm ph}.
\end{equation}
The result is 0.017 W/(m\,K) at 300 K and 0.64 W/(m\,K) at 1000 K. For this assumed path, radiation is negligible at the lower temperature, but at the higher one it adds about half of the vibrational value of 1.21 W/(m\,K). The formula requires a sample much thicker than $l_{\rm ph}$. In real silica the photon path depends strongly on frequency, so the single value of 1 mm is only an illustration. At 1000 K about two thirds of the radiative heat capacity lies at vacuum wavelengths below 4 $\mu$m, where clear silica is largely transparent, against less than 1\,\% at 300 K. The radiative part at 1000 K can therefore be several times larger than 0.64 W/(m\,K), or be limited by the sample thickness.

The density and sound speeds used here are typical of silica glass at room temperature. At 300 K the model gives 1.06 W/(m\,K), about a quarter below the rough measured value. The present calculation does not identify the cause of this difference. In view of part (e), the closeness of the two values does not confirm the individual assumptions. The model also misplaces the stiff vibrations: its highest energy is $k_B\Theta_L=61.9$ meV, about half of 130 meV. A mode at 130 meV has a heat capacity of $0.17k_B$ at 300 K and $0.83k_B$ at 1000 K. If every mode were that stiff, with speeds and free paths unchanged, the conductivity at 1000 K would lie 17\,\% below the classical limit. Only some modes are, so the effect is smaller. As an illustration, placing the top $2/9$ of the modes of each branch at 130 meV, again with speeds and free paths unchanged, gives a reduction of 3.6\,\% at 1000 K, against the 1.4\,\% of part (d), and still 1.1\,\% at 1900 K. The finding of part (d) that the limit is reached to within 1\,\% well below softening is thus a property of the linear spectrum and need not hold for real silica.

The value 1.2 W/(m\,K) is thus an estimate of the vibrational part alone. In a measurement on hot, thick, clear glass, radiation must be separated out before the two are compared. The numerical output below lists the values used.

\section*{Computed results}
\begin{verbatim}
Atom density n: 6.60e+28 m^-3
Longitudinal speed: 5970 m/s
Transverse speed: 3760 m/s
Sum of speeds vL + 2 vT: 13490 m/s
Boltzmann constant: 1.380649e-23 J/K
(pi/6)^(1/3): 0.8060
n^(2/3): 1.6332e+19 m^-2
Atomic spacing n^(-1/3): 0.2474 nm
Cutoff wavevector: 15.752 nm^-1
Shortest free path: 0.1994 nm
Mean free path over modes: 0.2992 nm
Same, box sum: 0.2989 nm
Cutoff temperature, longitudinal: 718 K
Cutoff temperature, transverse: 452 K
Longitudinal part of kappa: 0.5425 W/(m K)
Each transverse part: 0.3417 W/(m K)
High-temperature kappa: 1.2258 W/(m K)
Box: atoms 100000, wavevectors counted 100137
Box sum at 20000 K: 1.2262 W/(m K)
Random walk D/(v^2 tau): 0.3276 (theory 1/3)
kappa at 300 K, integral: 1.0572 W/(m K)
kappa at 300 K, box sum: 1.0574 W/(m K)
kappa at 1000 K: 1.2086 W/(m K)
300 K value / limit: 0.862
1000 K value / limit: 0.986
Within 1 % of limit above: 1189 K
Softening temperature (rough input): 1900 K
Measured kappa near 300 K (rough input): 1.4 W/(m K)
Bent-branch factor: 0.463
kappa with bent branches: 0.57 W/(m K)
Factor for counting SiO2 units: 0.481
kappa counting SiO2 units: 0.59 W/(m K)
kappa for path = wavelength: 2.45 W/(m K)
kappa for path = 1/k: 0.39 W/(m K)
Longitudinal cutoff energy: 61.9 meV
Stiff Si-O mode (rough input): 130 meV
Its heat capacity at 300 K: 0.17 kB
Its heat capacity at 1000 K: 0.83 kB
Refractive index (rough input): 1.45
Photon path (assumed): 1.0 mm
Photon kappa at 300 K: 0.017 W/(m K)
Photon kappa at 1000 K: 0.64 W/(m K)
\end{verbatim}
